# Geometric-mean barrier lowering and drain-induced shift in short-channel transistors: verification in Python

```python
"""Barrier lowering in a short-channel double-gate transistor.

Result under test: two potential tails of equal decay length lam,
    u(x) = A_s exp(-x/lam) + A_d exp(-(L-x)/lam),
have the minimum u_m = 2 sqrt(A_s A_d) exp(-L/(2 lam)), which is the lowering
of the electron barrier in volts. For L >> lam and moderate drain bias V_D,
the bias lowers the barrier top by approximately
    2 c exp(-L/(2 lam)) [sqrt(V_s (V_s+V_D)) - V_s]
and moves it toward the source by (lam/2) ln(1 + V_D/V_s).
Symbols: L channel length, V_s source potential above the long-channel film
potential, c projection of the contact profile on the lowest transverse mode.
Lengths are in nm and potentials in V unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import expit, gamma

# Round model parameters, rough regime of a silicon fin transistor
length, half_film, t_ins = 25.0, 3.0, 1.5
eps_film, eps_ins = 12.0, 4.0
v_source, v_bias, temperature = 0.5, 0.6, 300.0
v_drain = v_source + v_bias
contact_doping = 2e26          # m^-3
mass_dos, mass_transport, mass_confine = 1.1, 0.2, 0.9   # electron masses
gap_rough = 1.1                # eV
q = const.e
v_thermal = const.k * temperature / q
height = half_film + t_ins


# ---------- transverse modes and their projection ----------
def mode_condition(k):
    return (eps_film * np.sin(half_film * k) * np.sin(t_ins * k)
            - eps_ins * np.cos(half_film * k) * np.cos(t_ins * k))


scan = np.linspace(1e-4, 4.0, 4001)
values = mode_condition(scan)
roots = [brentq(mode_condition, scan[i], scan[i + 1])
         for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0]
lam, lam_second = 1 / roots[0], 1 / roots[1]
cos_edge = np.cos(half_film / lam)
ins_factor = cos_edge / np.sin(t_ins / lam)
c_mode = (2 * lam**2 * eps_ins * cos_edge
          / (t_ins * (eps_film * half_film + eps_ins * t_ins * ins_factor**2)))


def mode(y):
    if y <= half_film:
        return np.cos(y / lam)
    return ins_factor * np.sin((height - y) / lam)


def contact_profile(y):
    return 1.0 if y <= half_film else (height - y) / t_ins


def weighted_integral(f):
    return (eps_film * quad(f, 0, half_film)[0]
            + eps_ins * quad(f, half_film, height)[0])


c_quadrature = (weighted_integral(lambda y: mode(y) * contact_profile(y))
                / weighted_integral(lambda y: mode(y)**2))
assert abs(c_mode / c_quadrature - 1) < 1e-8

# ---------- two-dimensional Laplace problem on a grid ----------
step = 0.1
nx, ny = round(length / step), round(height / step)
n_film = round(half_film / step)
cell_eps = np.where(np.arange(ny) < n_film, eps_film, eps_ins)
below = np.concatenate(([0.0], cell_eps[:-1]))
weight = (cell_eps + below) / 2
across = diags([-cell_eps[:-1], cell_eps + below, -cell_eps[:-1]], [-1, 0, 1])
along = diags([-np.ones(nx - 2), 2 * np.ones(nx - 1), -np.ones(nx - 2)],
              [-1, 0, 1])
matrix = kron(along, diags(weight)) + kron(identity(nx - 1), across)
face = np.array([contact_profile(j * step) if j > n_film else 1.0
                 for j in range(ny)])
rhs = np.zeros((nx - 1, ny))
rhs[0] = weight * face
unit = np.zeros((nx + 1, ny))
unit[0] = face
unit[1:-1] = spsolve(matrix.tocsc(), rhs.ravel()).reshape(nx - 1, ny)


def grid_minimum(u, h):
    """Position (in nm from the first node) and value of an inner minimum."""
    i = int(np.argmin(u))
    assert 0 < i < len(u) - 1
    slope, curve = (u[i + 1] - u[i - 1]) / 2, u[i + 1] - 2 * u[i] + u[i - 1]
    return (i - slope / curve) * h, u[i] - slope**2 / (2 * curve)


def laplace_top(vs, vd):
    return grid_minimum(vs * unit[:, 0] + vd * unit[::-1, 0], step)


field_map = v_source * unit + v_drain * unit[::-1]
mid = nx // 2
centre = field_map[:, 0]
lam_grid = step / np.arccosh((centre[mid + 1] + centre[mid - 1])
                             / (2 * centre[mid]))
assert abs(lam_grid / lam - 1) < 2e-3
y_film = np.arange(n_film + 1) * step
profile = field_map[mid, :n_film + 1] / field_map[mid, 0]
assert np.max(np.abs(profile - np.cos(y_film / lam))) < 2e-3
assert np.all(np.diff(profile) < 0)

# ---------- barrier top: formulas against the grid ----------
r = np.exp(-length / lam)
half_decay = np.exp(-length / (2 * lam))


def closed_top(vs, vd):
    a_s = c_mode * (vs - r * vd) / (1 - r**2)
    a_d = c_mode * (vd - r * vs) / (1 - r**2)
    x = length / 2 + lam / 2 * np.log(a_s / a_d)
    u = (c_mode * np.sqrt(2 * vs * vd * np.cosh(length / lam) - vs**2 - vd**2)
         / np.sinh(length / lam))
    return x, u, a_s, a_d


x_off, u_off, _, _ = closed_top(v_source, v_source)
x_on, u_on, amp_s, amp_d = closed_top(v_source, v_drain)
gx_off, gu_off = laplace_top(v_source, v_source)
gx_on, gu_on = laplace_top(v_source, v_drain)
assert abs(u_off / gu_off - 1) < 4e-3 and abs(u_on / gu_on - 1) < 4e-3
assert abs(x_on - gx_on) < 0.02 and abs(x_off - gx_off) < 0.02
assert abs(2 * np.sqrt(amp_s * amp_d) * half_decay / gu_on - 1) < 4e-3

drop_simple = 2 * c_mode * half_decay * (np.sqrt(v_source * v_drain) - v_source)
move_simple = lam / 2 * np.log(1 + v_bias / v_source)
assert abs(drop_simple / (gu_on - gu_off) - 1) < 0.015
assert abs(move_simple - (gx_off - gx_on)) < 0.03
slope_simple = c_mode * half_decay * np.sqrt(v_source / v_drain)
slope_grid = (laplace_top(v_source, v_drain + 0.01)[1]
              - laplace_top(v_source, v_drain - 0.01)[1]) / 0.02
assert abs(slope_simple / slope_grid - 1) < 0.02

# Equal products of tail amplitudes give equal lowering in the 2D solution
lowering = []
for a_s, a_d in [(0.6, 0.6), (0.3, 1.2), (0.2, 1.8)]:
    lowering.append(laplace_top(a_s + r * a_d, a_d + r * a_s)[1])
product_spread = max(lowering) / min(lowering) - 1
assert product_spread < 2e-3


# Unequal decay lengths: exponents are no longer one half
def tail_minimum(a_s, a_d, l_s, l_d):
    res = minimize_scalar(
        lambda x: a_s * np.exp(-x / l_s) + a_d * np.exp(-(length - x) / l_d),
        bounds=(0, length), method="bounded", options={"xatol": 1e-9})
    return res.fun


l_s, l_d = 3.0, 5.0
exponent_s = np.log(tail_minimum(0.8, 1.0, l_s, l_d)
                    / tail_minimum(0.4, 1.0, l_s, l_d)) / np.log(2)
exponent_d = np.log(tail_minimum(0.5, 1.6, l_s, l_d)
                    / tail_minimum(0.5, 0.8, l_s, l_d)) / np.log(2)
assert abs(exponent_s - l_s / (l_s + l_d)) < 1e-5
assert abs(exponent_d - l_d / (l_s + l_d)) < 1e-5

# In the lowest mode alone, the inner top disappears when V_d exceeds
# V_s cosh(L/lam). With higher modes included, the centre-line top is lost
# earlier, at V_d/V_s of about 141 for these parameters.
ratio_limit = np.cosh(length / lam)
x_fine = np.linspace(0, length, 200001)
for factor, inside in [(0.95, True), (1.05, False)]:
    trial = (np.sinh((length - x_fine) / lam)
             + factor * ratio_limit * np.sinh(x_fine / lam))
    assert (np.argmin(trial) > 0) == inside

# ---------- neglected: finite contact doping and electron spill-over ----------
n_c = 2 * (mass_dos * const.m_e * const.k * temperature
           / (2 * np.pi * const.hbar**2))**1.5
eta_table = np.linspace(-60, 20, 801)
t_grid = np.linspace(0, 10, 1001)
integrand = 2 * t_grid**2 * expit(eta_table[:, None] - t_grid**2)
fermi_values = integrand.sum(axis=1) * (t_grid[1] - t_grid[0]) / gamma(1.5)
log_fermi = CubicSpline(eta_table, np.log(fermi_values))
log_fermi_slope = log_fermi.derivative()
eta_contact = brentq(lambda e: n_c * np.exp(log_fermi(e)) - contact_doping,
                     -5, 15)


def doped_top(vd, h):
    """1D Poisson equation with doped contacts and Fermi statistics."""
    n_ch, n_con = round(length / h), round(10 / h)
    k = np.arange(-n_con, n_ch + n_con + 1)
    x = k * h
    channel = np.heaviside(k, 0.5) * np.heaviside(n_ch - k, 0.5)
    v_contact = np.where(x < length / 2, v_source, vd)
    charge = q / (eps_film * const.epsilon_0) * 1e-18
    xc = np.clip(x, 0, length)
    u = (v_source * np.sinh((length - xc) / lam)
         + vd * np.sinh(xc / lam)) / np.sinh(length / lam)
    change = 1.0
    for _ in range(400):
        eta = eta_contact + (u - v_contact) / v_thermal
        dens = n_c * np.exp(log_fermi(eta))
        dens_slope = dens * log_fermi_slope(eta) / v_thermal
        res = ((u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
               - (channel * u / lam**2)[1:-1]
               - charge * (dens - contact_doping * (1 - channel))[1:-1])
        band = np.ones((3, len(u) - 2)) / h**2
        band[1] = (-2 / h**2 - channel / lam**2 - charge * dens_slope)[1:-1]
        delta = np.clip(solve_banded((1, 1), band, -res), -0.05, 0.05)
        u[1:-1] += delta
        change = np.max(np.abs(delta))
        if change < 1e-11:
            break
    assert change < 1e-9
    w = u[n_con:n_con + n_ch + 1]
    i, j = n_ch // 3, 2 * n_ch // 3
    a_s = (w[i] - lam * (w[i + 1] - w[i - 1]) / (2 * h)) / 2 * np.exp(i * h / lam)
    a_d = ((w[j] + lam * (w[j + 1] - w[j - 1]) / (2 * h)) / 2
           * np.exp((length - j * h) / lam))
    pos, val = grid_minimum(w, h)
    return pos, val, a_s, a_d


dx_off, du_off, _, _ = doped_top(v_source, 0.05)
dx_on, du_on, d_amp_s, d_amp_d = doped_top(v_drain, 0.05)
assert abs(doped_top(v_drain, 0.1)[1] / du_on - 1) < 0.01
assert abs(2 * np.sqrt(d_amp_s * d_amp_d) * half_decay / du_on - 1) < 0.01
ideal_drop_1d = (u_on - u_off) / c_mode
doped_drop_1d = du_on - du_off

# ---------- neglected: mobile charge, tunnelling, confinement, fields ----------
n_top = n_c * np.exp(log_fermi(eta_contact - (v_source - u_on) / v_thermal))
charge_shift = (q * n_top * half_film * 1e-18 / const.epsilon_0
                * (half_film / (2 * eps_film) + t_ins / eps_ins))
omega = np.sqrt(q * u_on / (mass_transport * const.m_e)) / (lam * 1e-9)
y_tunnel = const.hbar * omega / (2 * const.k * temperature)
assert y_tunnel < np.pi
tunnel_factor = y_tunnel / np.sin(y_tunnel)
a_t = y_tunnel / np.pi
tunnel_quad = a_t * sum(quad(lambda s: np.exp(-a_t * s) * expit(s), lo, lo + 20)[0]
                        for lo in range(-300, 300, 20))
assert abs(tunnel_quad / tunnel_factor - 1) < 1e-5
confine = (const.hbar * np.pi / (2 * half_film * 1e-9))**2 / (
    2 * mass_confine * const.m_e) / q
lateral_field = (centre[-1] - centre[-2]) / step * 10
insulator_field = v_drain / t_ins * 10

# ---------- output ----------
print(f"channel length L = {length:.1f} nm, film = {2*half_film:.1f} nm")
print(f"insulator = {t_ins:.1f} nm, permittivities {eps_film:.0f} and {eps_ins:.0f}")
print(f"V_s = {v_source:.2f} V, V_D = {v_bias:.2f} V, V_d = {v_drain:.2f} V")
print(f"temperature = {temperature:.0f} K, kT = {1e3*v_thermal:.2f} meV")
print(f"decay length lam = {lam:.4f} nm (2D grid {lam_grid:.4f} nm)")
print(f"second even mode decay length = {lam_second:.4f} nm")
print(f"projection c = {c_mode:.4f}")
print(f"exp(-L/lam) = {r:.5f}, exp(-L/2lam) = {half_decay:.5f}")
print(f"tail amplitudes A_s = {amp_s:.4f} V, A_d = {amp_d:.4f} V")
print(f"geometric mean of amplitudes = {np.sqrt(amp_s*amp_d):.4f} V")
print(f"lowering, V_D = 0: {1e3*u_off:.2f} meV (2D grid {1e3*gu_off:.2f} meV)")
print(f"lowering, V_D on: {1e3*u_on:.2f} meV (2D grid {1e3*gu_on:.2f} meV)")
print(f"barrier from source band edge, V_D = 0: {1e3*(v_source-u_off):.1f} meV")
print(f"barrier from source band edge, V_D on: {1e3*(v_source-u_on):.1f} meV")
print(f"drain-induced lowering, closed form: {1e3*(u_on-u_off):.2f} meV")
print(f"drain-induced lowering, simple form: {1e3*drop_simple:.2f} meV")
print(f"drain-induced lowering, 2D grid: {1e3*(gu_on-gu_off):.2f} meV")
print(f"average lowering per drain volt: {1e3*(u_on-u_off)/v_bias:.1f} mV/V")
print(f"local slope at V_D: {1e3*slope_simple:.1f} mV/V (grid {1e3*slope_grid:.1f})")
print(f"top position: {x_off:.3f} nm at V_D = 0, {x_on:.3f} nm with V_D")
print(f"move to source: closed {x_off-x_on:.3f} nm, simple {move_simple:.3f} nm")
print(f"move to source, 2D grid: {gx_off-gx_on:.3f} nm")
print(f"thermal current factor exp(shift/kT) = {np.exp((u_on-u_off)/v_thermal):.2f}")
print(f"equal-product spread of lowering, 2D grid = {100*product_spread:.3f} %")
print(f"largest V_d/V_s with inner top, lowest mode only = {ratio_limit:.0f}")
print(f"decay lengths {l_s:.0f}, {l_d:.0f} nm: exponents {exponent_s:.4f}, {exponent_d:.4f}")
print("Neglected effects:")
print(f"contact doping = {contact_doping*1e-6:.1e} cm^-3")
print(f"contact Fermi level above band edge = {1e3*eta_contact*v_thermal:.0f} meV")
print(f"1D tail amplitudes, doped: {d_amp_s:.3f} V and {d_amp_d:.3f} V")
print(f"1D tail amplitudes, ideal: {amp_s/c_mode:.3f} V and {amp_d/c_mode:.3f} V")
print(f"1D total lowering: ideal {1e3*u_on/c_mode:.1f}, doped {1e3*du_on:.1f} meV")
print(f"1D drain shift: ideal {1e3*ideal_drop_1d:.1f}, doped {1e3*doped_drop_1d:.1f} meV")
print(f"1D move to source: ideal {x_off-x_on:.2f}, doped {dx_off-dx_on:.2f} nm")
print(f"electron density at top = {n_top*1e-6:.1e} cm^-3")
print(f"potential of that charge = {1e3*charge_shift:.4f} mV")
print(f"masses: DOS {mass_dos}, transport {mass_transport}, confinement {mass_confine} m_e")
print(f"barrier quantum hbar*omega = {1e3*const.hbar*omega/q:.1f} meV")
print(f"tunnelling current factor = {tunnel_factor:.3f}")
print(f"equivalent barrier change = {1e3*v_thermal*np.log(tunnel_factor):.1f} meV")
print(f"confinement energy = {1e3*confine:.1f} meV")
print(f"lateral field at drain, film centre = {lateral_field:.2f} MV/cm")
print(f"field component across insulator at drain face = {insulator_field:.2f} MV/cm")
print(f"drop from top to drain, film centre = {v_drain-u_on:.3f} eV, rough gap = {gap_rough:.1f} eV")
print("every check passed")
```

Output:

```
channel length L = 25.0 nm, film = 6.0 nm
insulator = 1.5 nm, permittivities 12 and 4
V_s = 0.50 V, V_D = 0.60 V, V_d = 1.10 V
temperature = 300 K, kT = 25.85 meV
decay length lam = 4.1509 nm (2D grid 4.1513 nm)
second even mode decay length = 0.9549 nm
projection c = 1.0940
exp(-L/lam) = 0.00242, exp(-L/2lam) = 0.04922
tail amplitudes A_s = 0.5441 V, A_d = 1.2020 V
geometric mean of amplitudes = 0.8087 V
lowering, V_D = 0: 53.72 meV (2D grid 53.73 meV)
lowering, V_D on: 79.61 meV (2D grid 79.63 meV)
barrier from source band edge, V_D = 0: 446.3 meV
barrier from source band edge, V_D on: 420.4 meV
drain-induced lowering, closed form: 25.90 meV
drain-induced lowering, simple form: 26.02 meV
drain-induced lowering, 2D grid: 25.90 meV
average lowering per drain volt: 43.2 mV/V
local slope at V_D: 36.3 mV/V (grid 36.0)
top position: 12.500 nm at V_D = 0, 10.855 nm with V_D
move to source: closed 1.645 nm, simple 1.636 nm
move to source, 2D grid: 1.645 nm
thermal current factor exp(shift/kT) = 2.72
equal-product spread of lowering, 2D grid = 0.009 %
largest V_d/V_s with inner top, lowest mode only = 206
decay lengths 3, 5 nm: exponents 0.3750, 0.6250
Neglected effects:
contact doping = 2.0e+20 cm^-3
contact Fermi level above band edge = 108 meV
1D tail amplitudes, doped: 0.417 V and 0.957 V
1D tail amplitudes, ideal: 0.497 V and 1.099 V
1D total lowering: ideal 72.8, doped 62.2 meV
1D drain shift: ideal 23.7, doped 21.0 meV
1D move to source: ideal 1.65, doped 1.73 nm
electron density at top = 1.6e+14 cm^-3
potential of that charge = 0.0044 mV
masses: DOS 1.1, transport 0.2, confinement 0.9 m_e
barrier quantum hbar*omega = 42.0 meV
tunnelling current factor = 1.119
equivalent barrier change = 2.9 meV
confinement energy = 11.6 meV
lateral field at drain, film centre = 1.98 MV/cm
field component across insulator at drain face = 7.33 MV/cm
drop from top to drain, film centre = 1.020 eV, rough gap = 1.1 eV
every check passed
```
